# Peak positions of the first two LO-phonon replicas of free excitons

If the peaks of both LO-phonon replicas of a free exciton are placed $kT/2$ above their thresholds, the temperature read from the first replica comes out three times too high, and a phonon energy taken from the spacing of the two peaks is too large by $kT$. At 20 K that excess is 1.7 meV. The two lines differ because the probability of emitting one phonon depends on the exciton's momentum, while the probability of emitting two hardly does.

## Result and conditions

Let $E_X$ be the energy of a 1s exciton at rest, $\hbar\omega_L$ the LO-phonon energy, $T$ the exciton temperature and $E$ the kinetic energy of an exciton. The $m$-th replica has the shape

$$I_m(E)\propto E^{1/2}e^{-E/kT}\,W_m(E),\qquad \hbar\omega=E_X-m\hbar\omega_L+E, \tag{1}$$

where $W_m$ is the probability per unit time that an exciton of energy $E$ emits a photon and $m$ phonons. At low energy

$$W_1\propto E,\qquad W_2\to\text{constant}>0, \tag{2}$$

so the maxima lie at $E=3kT/2$ and $E=kT/2$.

The model assumes a parabolic exciton band, a Boltzmann distribution, Fröhlich coupling, taken to lowest order, to phonons of a single energy, a dipole-allowed band edge, and unequal electron and hole masses. Equation (2) is the leading order for $Ka\ll1$ and $E\ll\hbar\omega_L$, with $K$ the exciton wavenumber and $a$ its radius.

## Where the square root comes from

The photon's momentum is neglected, so the phonons carry away the whole exciton momentum $\hbar K$. They have a fixed energy, so the kinetic energy passes to the photon. This gives the energy relation in (1): each photon energy selects one value of $E$.

The number of excitons between $K$ and $K+dK$ is proportional to $K^2e^{-E/kT}dK$. With total mass $M$ and $E=\hbar^2K^2/2M$,

$$K=\Big(\frac{2ME}{\hbar^2}\Big)^{1/2},\quad dK=\frac12\Big(\frac{2M}{\hbar^2}\Big)^{1/2}\frac{dE}{E^{1/2}},\quad K^2dK=\frac12\Big(\frac{2M}{\hbar^2}\Big)^{3/2}E^{1/2}dE .$$

Multiplying by $W_m$ gives (1). The photon frequency also enters the emission rate, but it varies little across a line a few meV wide.

## Coupling of a neutral exciton to one phonon

Let $\mathbf R$ be the centre of mass and $\mathbf r=\mathbf r_e-\mathbf r_h$. With $p_e=m_e/M$ and $p_h=m_h/M$,

$$\mathbf r_e=\mathbf R+p_h\mathbf r,\qquad \mathbf r_h=\mathbf R-p_e\mathbf r .$$

Electron and hole couple to the phonon's electric potential with opposite signs. The amplitude for emitting a phonon $\mathbf q$ is therefore

$$\frac Cq\big(e^{-i\mathbf q\cdot\mathbf r_e}-e^{-i\mathbf q\cdot\mathbf r_h}\big)=\frac Cq\,e^{-i\mathbf q\cdot\mathbf R}\rho(\mathbf q),\qquad \rho(\mathbf q)=e^{-ip_h\mathbf q\cdot\mathbf r}-e^{ip_e\mathbf q\cdot\mathbf r}, \tag{3}$$

where $C$ does not depend on $q$. The factor $e^{-i\mathbf q\cdot\mathbf R}$ lowers the exciton wavevector by $\mathbf q$. Expanding, with $p_h+p_e=1$ and hence $p_h^2-p_e^2=p_h-p_e$,

$$\rho(\mathbf q)=-i\,\mathbf q\cdot\mathbf r-\tfrac12(p_h-p_e)(\mathbf q\cdot\mathbf r)^2+O(q^3). \tag{4}$$

The constant term has cancelled because the exciton is neutral.

## First replica

The exciton emits a phonon, passes through a virtual state $n$ of the relative motion, and recombines. At a dipole-allowed edge the last step requires electron and hole at the same point, so its amplitude is proportional to $\phi_n(0)$, and only s states contribute. The reverse order is excluded: an exciton with wavevector $K$ cannot recombine into a photon of negligible momentum. Processes that create a further electron–hole pair have denominators of the order of the band gap and are neglected.

Momentum conservation fixes $\mathbf q=\mathbf K$, which leaves the virtual exciton at rest. Let $H$ be the Hamiltonian of the relative motion, with eigenvalues $E_n$ and ground state $-R$, where $R$ is the binding energy. The initial energy is $-R+E$ and the intermediate energy $E_n+\hbar\omega_L$. Second-order perturbation theory gives

$$A_1=\frac CK\sum_n\frac{\phi_n(0)\langle n|\rho(\mathbf K)|1s\rangle}{z-E_n},\qquad z=-R-\hbar\omega_L+E .$$

The sum, continuum included, is a single function:

$$f=(H-z)^{-1}\delta(\mathbf r),\qquad A_1=-\frac CK\langle f|\rho(\mathbf K)|1s\rangle. \tag{5}$$

For $E<\hbar\omega_L$, $z$ lies below every $E_n$, so no denominator vanishes. The function $f$ is spherical because $H$ and the source are. It is also positive, since $(H-z)^{-1}=\int_0^\infty e^{-(H-z)t}dt$ and the kernel of $e^{-Ht}$ is positive.

Now insert (4). The linear term is odd in $\mathbf r$, while $f$ and $\phi_{1s}$ are even, so it integrates to zero. In the quadratic term the angular average of $(\mathbf K\cdot\mathbf r)^2$ is $K^2r^2/3$. Hence

$$A_1=-\frac CK\Big[-\frac12(p_h-p_e)\frac{K^2}{3}\langle f|r^2|1s\rangle\Big]=\frac{CK}{6}(p_h-p_e)\langle f|r^2|1s\rangle. \tag{6}$$

The matrix element is positive and tends to a constant as $E\to0$. Therefore

$$W_1\propto|A_1|^2\propto(p_h-p_e)^2K^2\propto(p_h-p_e)^2E .$$

A slow exciton must emit a phonon of long wavelength, and such a phonon sees an almost neutral object. The factor $1/q$ of the Fröhlich coupling does not make up for this, because parity has removed the dipole term as well.

For equal masses $\rho(\mathbf q)=-2i\sin(\mathbf q\cdot\mathbf r/2)$, which is odd, so $A_1=0$ at every $K$. In such a material the first replica needs a process outside this model, and the $3kT/2$ rule has no basis here.

**The 1s channel in closed form.** With $|\phi_{1s}|^2=e^{-2r/a}/\pi a^3$ the form factor is

$$F(k)=\frac{4}{a^3k}\int_0^\infty r\sin(kr)\,e^{-2r/a}dr=\frac{4}{a^3k}\,\frac{4k/a}{(4/a^2+k^2)^2}=\Big[1+\frac{k^2a^2}{4}\Big]^{-2}.$$

From $F(k)=1-k^2a^2/2+3k^4a^4/16-\dots$,

$$\frac{F(p_hq)-F(p_eq)}q=-\frac{(p_h-p_e)qa^2}{2}\Big[1-\frac38(p_h^2+p_e^2)q^2a^2+\dots\Big]. \tag{7}$$

For $p_h=0.678$ and $qa=0.05$, quadrature gives $-0.008903$ for the left side in units of $a$, and the leading term gives $-0.008908$.

## Second replica

Two phonons need satisfy only $\mathbf q_1+\mathbf q_2=\mathbf K$. A slow exciton can emit two phonons of large and nearly opposite wavevectors. After the first emission the exciton carries $\mathbf K-\mathbf q_1=\mathbf q_2$; after the second it is at rest. With both emission orders,

$$A_2=\frac{C^2}{q_1q_2}\big[B(\mathbf q_1,\mathbf q_2)+B(\mathbf q_2,\mathbf q_1)\big],$$

$$B(\mathbf q_1,\mathbf q_2)=\langle f_2|\rho(\mathbf q_2)(H-z_1)^{-1}\rho(\mathbf q_1)|1s\rangle, \tag{8}$$

$$z_1=-R-\hbar\omega_L+E-\frac{\hbar^2q_2^2}{2M},\qquad f_2=(H-z_2)^{-1}\delta(\mathbf r),\quad z_2=-R-2\hbar\omega_L+E .$$

The minus signs of the two denominators multiply to plus. The probability is a sum over one free wavevector,

$$W_2(K)\propto\frac12\int d^3q_1\,|A_2(\mathbf q_1,\mathbf K-\mathbf q_1)|^2, \tag{9}$$

where the factor $1/2$ prevents counting each phonon pair twice. Two points remain: the integral must be finite, and it must not vanish at $K=0$.

**Finite.** From (3), $|\rho(\mathbf q)|=|e^{-i\mathbf q\cdot\mathbf r}-1|\le qr$, so the two vertices cancel the factor $1/(q_1q_2)$ at small wavevectors and $A_2$ stays bounded. At large $q$ use $|\rho|\le2$. The resolvent in (8) is at most $1/(\hbar\omega_L-E+\hbar^2q_2^2/2M)$, which falls as $q^{-2}$. With $1/(q_1q_2)$ this makes $|A_2|^2$ fall at least as $q^{-8}$, and the integral converges. The same bounds serve for all small $K$, so $W_2(K)$ tends continuously to $W_2(0)$.

**Not zero.** At $K=0$ set $\mathbf q_1=\mathbf q$, $\mathbf q_2=-\mathbf q$ and let $q$ become small. The linear terms of (4) give

$$B\to\langle f_2|(i\mathbf q\cdot\mathbf r)(H-z_1)^{-1}(-i\mathbf q\cdot\mathbf r)|1s\rangle=q^2\langle f_2|x(H-z_1)^{-1}x|1s\rangle, \tag{10}$$

with $x$ the component of $\mathbf r$ along $\mathbf q$. The operator $x$ turns the 1s state into a p wave with a positive radial part. The p-wave resolvent below its spectrum has a positive radial kernel, and the second $x$ leads back to an s wave. Hence the matrix element is positive, $A_2$ is non-zero over a finite range of $q$, and $W_2(0)>0$.

The path s → p → s uses the dipole term twice. That term is useless for one phonon, because a p exciton cannot recombine at this band edge. It also carries no factor $p_h-p_e$, so the second replica survives for equal masses. With $R$, $a$ and $\hbar\omega_L$ held fixed, the computed $W_2(0)$ for equal masses is about 0.9 of its value for the masses used below.

## Maxima, spacing and areas

Write both cases as $I\propto E^{s+1/2}e^{-E/kT}$, with $s=1$ for the first replica and $s=0$ for the second. Then

$$\frac{d\ln I}{dE}=\frac{s+1/2}{E}-\frac1{kT}=0\quad\Rightarrow\quad E_{\rm peak}=\Big(s+\frac12\Big)kT, \tag{11}$$

and the second derivative of $\ln I$, $-(s+1/2)/E^2$, is negative, so this is a maximum. The spacing of the peaks is

$$\Big(E_X-\hbar\omega_L+\frac32kT\Big)-\Big(E_X-2\hbar\omega_L+\frac12kT\Big)=\hbar\omega_L+kT. \tag{12}$$

For the areas write $W_1=b_1E$ and $W_2=b_2$. Since $\int_0^\infty E^{\nu}e^{-E/kT}dE=\Gamma(\nu+1)(kT)^{\nu+1}$,

$$\frac{\text{area}_1}{\text{area}_2}=\frac{b_1\Gamma(5/2)(kT)^{5/2}}{b_2\Gamma(3/2)(kT)^{3/2}}=\frac32\,\frac{b_1}{b_2}\,kT. \tag{13}$$

The area ratio thus gives relative temperatures without any threshold energy, as long as (2) holds over the energies the excitons occupy. For the example below, the corrections to (2) already raise the ratio by more than 10% at 20 K. The spacing is a weaker thermometer: an error of 1 meV in $\hbar\omega_L$ is an error of 1 meV in $kT$, more than half of $kT$ at 20 K. Where the data allow, fit the high-energy side as well: $\ln(I_1/E^{3/2})$ and $\ln(I_2/E^{1/2})$ should both be straight lines in $E$ with slope $-1/kT$, as long as $E$ stays in the range where (2) holds. Beyond it the slope becomes $c-1/kT$, with $c$ the correction introduced in the next section. For the first replica of the example this makes the fitted temperature 4 to 5% too high at 20 K, depending on the energy window fitted, which is no better than the peak position.

## First correction at finite temperature

Let the leading law be multiplied by $1+cE$ with $|c|E\ll1$. Then $c$ is added to the logarithmic derivative, and

$$\frac{s+1/2}{E}+c=\frac1{kT}\quad\Rightarrow\quad E_{\rm peak}=\frac{(s+1/2)kT}{1-c\,kT}. \tag{14}$$

For the first replica the 1s channel alone gives an estimate of $c$. Its denominator contributes $(\hbar\omega_L-E)^{-2}$, hence $+2/\hbar\omega_L$. Squaring (7) contributes $-\frac34(p_h^2+p_e^2)K^2a^2$. With $R=\hbar^2/2\mu a^2$ and reduced mass $\mu=p_ep_hM$, $E=p_ep_hK^2a^2R$, so

$$c_{1s}=\frac2{\hbar\omega_L}-\frac{3(p_h^2+p_e^2)}{4p_ep_hR}. \tag{15}$$

This estimate keeps only one term of the sum in (5); the worked example compares it with the full sum.

## Worked example

Take $m_e=0.28$ and $m_h=0.59$ free-electron masses, $R=60$ meV, $\hbar\omega_L=72$ meV, $E_X=3377$ meV and $T=20$ K. Then $p_e=0.322$, $p_h=0.678$, $a=1.83$ nm and $kT=1.723$ meV.

- First replica: $1.5\times1.723=2.585$ meV above threshold, at $3377-72+2.585=3307.6$ meV, or 374.85 nm in vacuum.
- Second replica: $0.5\times1.723=0.862$ meV above threshold, at $3377-144+0.862=3233.9$ meV, or 383.39 nm.
- Spacing: $72+1.723=73.72$ meV.

The probabilities $|A_1|^2$ from (5) and $W_2$ from (9) were also evaluated numerically with all intermediate states, bound and continuum. Between 0.06 and 0.12 meV the logarithmic slope of $W_1$ is 1.002. At 0.5 K the peaks lie at $1.50\,kT$ and $0.50\,kT$, and the area ratio grows by a factor 2.006 from 0.5 to 1 K, where (13) gives 2. These tests support the low-energy law.

At 20 K an exciton at the first peak has $Ka=0.44$, which is not very small. $W_1/E$ is 3.4% above its zero-energy limit at 1.5 meV, so $c\approx0.034/1.5=0.023$ per meV. Equation (14) then gives $2.585/(1-0.023\times1.723)=2.69$ meV, in agreement with the peak of the full model. $W_2$ is 1.7% below its limit at the same energy, so $c\approx-0.011$ per meV and the peak falls to 0.85 meV, again as in the full model.

The 1s estimate (15) gives $c_{1s}=0.028-0.032=-0.004$ per meV, which has the wrong sign. The other s states in the sum enter with the opposite sign and cancel about half of the 1s amplitude. This cancellation weakens as $E$ grows, which produces the rise of $W_1/E$, and a calculation restricted to the 1s channel would miss it.

The full model puts the peaks at these multiples of $kT$:

| $T$ (K) | first | second |
|---|---|---|
| 10 | 1.53 | 0.495 |
| 20 | 1.56 | 0.492 |
| 40 | 1.64 | 0.486 |

For these masses, using $3kT/2$ for the first replica thus overestimates $T$ by about 4% at 20 K and 9% at 40 K. Size and sign depend on the hole mass: with $m_e$, $R$ and $\hbar\omega_L$ unchanged, the first peak at 20 K lies at $1.54\,kT$ for $m_h=1.0$ and at $1.48\,kT$ for $m_h=2.0$. The second replica errs by 3% or less over this range, in the other direction. The second column is good to about 0.001: more partial waves, no cut in the phonon wavenumber and a finer energy mesh give 0.495, 0.491 and 0.487. $W_2$ is also not linear in $E$; its mean slope from zero runs from $-0.016$ per meV at 0.2 meV to $-0.011$ per meV at 1.5 meV.

## Comparison with a real crystal

The parameters are rough values typical of ZnO. The radius was obtained from $R$ and the reduced mass, which amounts to choosing an effective dielectric constant. The Fröhlich coupling is not weak in ZnO: for dielectric constants of 3.7 (optical) and 8.1 (static) the coupling constants are about 1.1 for the electron and 1.5 for the hole, and the model 1s exciton carries about 0.3 virtual phonons. The corrections to (2) computed above in lowest order, with one isotropic hole mass, are therefore only indicative for the real crystal. Real ZnO is uniaxial, and its LO energy depends on the phonon's direction. With a rough spread of 2 meV, the peaks, measured from the threshold at the direction-averaged phonon energy, move from 2.59 to 2.73 meV and from 0.86 to 1.40 meV. The second shift is 0.53 meV, more than half of the offset to be measured, so the ideal $kT/2$ should not be expected to appear directly in a ZnO spectrum at 20 K.

Some other neglected effects, each taken alone at 20 K, have these sizes:

- Gaussian broadening of 1 meV full width moves the peaks to 2.66 and 1.09 meV. The second line suffers more because its maximum lies close to a steep edge.
- Phonon dispersion lowers the energy of short-wave phonons. The rms phonon wavenumber in the second replica is 1.24 nm$^{-1}$ with the integral cut at $6/a$, and about 1.3 nm$^{-1}$ without the cut, against $K=0.24$ nm$^{-1}$ at the first peak. For an assumed band that falls by 8 meV out to 11 nm$^{-1}$, the photon energy rises by about 0.5 meV on average. The shift depends on the phonon wavenumber and starts from zero (a tenth of the pairs shift by less than 0.07 meV, a tenth by more than 1.2 meV), so the edge is smeared rather than displaced, and the second peak moves from 0.86 to about 1.5 meV.
- A second exciton band 5 meV higher, with equal coupling, leaves both maxima in place, because its lines start above them. At 40 K the first maximum of the full model, at 5.6 meV, has passed that second threshold, and one band no longer suffices.
- The photon wavenumber in the crystal, for a refractive index of 2.2, is 0.037 nm$^{-1}$, about 15% of $K$ at the first peak, with a recoil energy of 0.06 meV. If it is kept, the phonon wavevector is the difference of the exciton and photon wavevectors, and averaging its square over directions gives $W_1\propto E+0.06$ meV. This lowers the first peak by only 0.04 meV at 20 K, but the law $W_1\propto E$ fails when $kT$ is comparable with the recoil energy, near 1 K and below. The 0.5 K test above therefore concerns the model, not a real crystal. A cubic photon-frequency factor shifts the first peak by 0.004 meV.
- At $10^{15}$ cm$^{-3}$ the product of density and cubed thermal wavelength is 0.006, so Boltzmann statistics hold. The product grows in proportion to the density.

An anisotropic exciton mass alone does not change the powers of $E$. For an ellipsoidal band the components of $\mathbf K$ at fixed direction scale as $E^{1/2}$, so the density of states remains proportional to $E^{1/2}$. The one-phonon amplitude remains of first order in $\mathbf K$ as long as parity removes the dipole term, and $W_2(0)$ remains a constant.

Excitons bound to donors have no kinetic energy of this kind. Where their replicas overlap the free-exciton lines, as they can in ZnO at low temperature, they must be separated before (11) is applied. The temperature obtained is that of the excitons, which under strong excitation may exceed that of the lattice. The remaining computed values are in the numerical output.

## Table of computed values

```
Electron, hole mass: 0.28, 0.59 free-electron masses
Total, reduced mass: 0.87, 0.190 same unit
Mass fractions p_e, p_h: 0.322, 0.678
Binding, LO phonon, exciton line: 60, 72, 3377 meV
Exciton radius: 1.83 nm
Temperature, kT: 20 K, 1.723 meV
Ideal peaks above threshold, 1LO, 2LO: 2.585, 0.862 meV
Ideal line 1LO: 3307.59 meV = 374.85 nm (vacuum)
Ideal line 2LO: 3233.86 meV = 383.39 nm (vacuum)
Ideal spacing of the two peaks: 73.723 meV
Exciton K at the 1LO peak: 0.243 1/nm; K a = 0.444
1s vertex at q a = 0.05: -0.008903, small-q law -0.008908
Log slope of W_1 against E at small E: 1.0019
E =  0.0 meV: W_2/W_2(0) = 1.0000
E =  1.5 meV: W_2/W_2(0) = 0.9829
E =  4.0 meV: W_2/W_2(0) = 0.9696
E =  9.0 meV: W_2/W_2(0) = 0.9648
E = 18.0 meV: W_2/W_2(0) = 1.0036
E =  1.5 meV: (W_1/E)/(its limit at E=0) = 1.0343
E =  4.0 meV: (W_1/E)/(its limit at E=0) = 1.0962
E =  9.0 meV: (W_1/E)/(its limit at E=0) = 1.2415
E = 18.0 meV: (W_1/E)/(its limit at E=0) = 1.6045
Change of W_2(0) with partial waves cut at l=3, not 5: -1.111 %
Equal masses: W_1 = 0.0e+00, W_2(0)/ZnO-like W_2(0) = 0.907
Full model at 0.5 K, peaks/kT: 1.5015, 0.4998
Growth of area ratio 1LO/2LO from 0.5 to 1 K: 2.0056
Full model 10 K: 1.318, 0.427 meV; /kT 1.530, 0.495
Full model 20 K: 2.693, 0.847 meV; /kT 1.563, 0.492
Full model 40 K: 5.647, 1.675 meV; /kT 1.638, 0.486
B exciton 5 meV higher, weight 0.055: peaks 2.585, 0.860 meV
Gaussian broadening 1 meV FWHM: peaks 2.655, 1.085 meV
LO energy varies 2 meV with direction: peaks 2.725, 1.395 meV
  (measured from the threshold at the direction-averaged phonon energy)
Rms phonon momentum in 2LO: 1.240 1/nm
Assumed LO band width, zone edge: 8 meV, 11 1/nm
2LO threshold shift by phonon dispersion: 0.497 meV
Photon momentum (index 2.2): 0.0368 1/nm; recoil 0.0595 meV
1LO peak shift by a cubic photon frequency factor: 0.0040 meV
Density 1e+15 1/cm3: n lambda^3 = 0.0057
```
